# Donor freeze-out energy with and without compensation: test program

```python
"""Freeze-out of electrons from donors, with and without compensation.

Result under test: with activation energy Ea = -d ln n / d(1/kT),
    Ea = s (Ed + 3kT/2),  1/s = 1 + n/(n+Na) + n/(Nd-Na-n),
so s -> 1 for n << Na (compensated) and s -> 1/2 for Na << n << Nd.
n: free electrons, Nd: donors, Na: filled acceptors (all cm^-3),
Ed: donor depth (eV), g: donor ground-state degeneracy,
Nc: effective band density, n1 = (Nc/g) exp(-Ed/kT),
eta: chemical potential from the band edge divided by kT.
Reference side: neutrality solved with the full Fermi-Dirac integral.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import gammaln

KB = const.k / const.e            # eV/K
MASS = 0.28                       # electron masses
EPS = 10.0                        # relative permittivity
ED = 0.040                        # eV
ND = 1.0e16                       # cm^-3
G = 2.0
CASES = [0.0, 1.0e12, 1.0e15]     # acceptor densities, cm^-3


def band_nc(T):
    m = MASS * const.m_e
    return 2e-6 * (m * const.k * T / (2 * np.pi * const.hbar**2))**1.5


def mass_action_n1(T, depth=ED):
    return band_nc(T) / G * np.exp(-depth / (KB * T))


def closed_density(n1, Na, Nd=ND):
    b = Na + n1
    free = Nd - Na
    return 2 * n1 * free / (b + np.sqrt(b * b + 4 * n1 * free))


def slope_factor(n, Na):
    return 1 / (1 + n / (n + Na) + n / (ND - Na - n))


# Reference: integrate density of states times Fermi function, E = kT t^2.
t_grid = np.linspace(0.0, 9.0, 901)
t_step = t_grid[1] - t_grid[0]


def band_density(eta, T):
    m = MASS * const.m_e
    pref = (2 * m * const.k * T)**1.5 / (2 * np.pi**2 * const.hbar**3)
    occupied = 2 * t_grid**2 / (np.exp(t_grid**2 - eta) + 1)
    return 1e-6 * pref * np.sum(occupied) * t_step


def solve_neutrality(T, Na):
    x = ED / (KB * T)

    def imbalance(eta):
        ionized = ND / (1 + G * np.exp(eta + x))
        return np.log(band_density(eta, T) + Na) - np.log(ionized)

    eta = brentq(imbalance, -x - 40, 5.0, xtol=1e-13, rtol=1e-14)
    return band_density(eta, T), eta


def numerical_activation(T, Na):
    beta = 1 / (KB * T)
    h = 1e-3 * beta
    hi = np.log(solve_neutrality(1 / (KB * (beta + h)), Na)[0])
    lo = np.log(solve_neutrality(1 / (KB * (beta - h)), Na)[0])
    return -(hi - lo) / (2 * h)


# Test: mass-action law against canonical counting, no chemical potential.
donors, orbitals, n1_count = 200000, 1.0e8, 5.0
count_results = []
for acceptors in (0, 20000):
    k = np.arange(donors - acceptors + 1, dtype=float)
    bound = donors - acceptors - k
    logw = (gammaln(orbitals + 1) - gammaln(orbitals - k + 1)
            - gammaln(k + 1) + gammaln(donors + 1)
            - gammaln(bound + 1) - gammaln(donors - bound + 1)
            + bound * np.log(2.0) + k * np.log(2 * n1_count / orbitals))
    w = np.exp(logw - logw.max())
    mean = np.sum(k * w) / np.sum(w)
    law = closed_density(n1_count, acceptors, donors)
    assert abs(mean / law - 1) < 2e-3
    count_results.append((acceptors, mean, law))

# Test: closed density and slope formula against the full solution.
# Tolerances cover the Boltzmann approximation, of relative order n/Nc.
worst_n = worst_slope = 0.0
for Na in CASES:
    for T in (15.0, 25.0, 40.0, 60.0):
        n_ref = solve_neutrality(T, Na)[0]
        n_law = closed_density(mass_action_n1(T), Na)
        e_law = slope_factor(n_law, Na) * (ED + 1.5 * KB * T)
        e_ref = numerical_activation(T, Na)
        worst_n = max(worst_n, abs(n_law / n_ref - 1))
        worst_slope = max(worst_slope, abs(e_law / e_ref - 1))
assert worst_n < 3e-3
assert worst_slope < 3e-3

# Test: final low-temperature slopes; any acceptors restore the full Ed.
T_cold = 8.0
for Na in CASES:
    share = 0.5 if Na == 0 else 1.0
    ea = numerical_activation(T_cold, Na)
    assert abs(ea - share * (ED + 1.5 * KB * T_cold)) < 1e-3 * ED

# Test: position of the chemical potential in the two regimes.
T_mu = 15.0
kT_mu = KB * T_mu
mu_comp = kT_mu * solve_neutrality(T_mu, 1e15)[1]
mu_pure = kT_mu * solve_neutrality(T_mu, 0.0)[1]
mu_comp_law = -ED + kT_mu * np.log((ND - 1e15) / (G * 1e15))
mu_pure_law = -ED / 2 + kT_mu / 2 * np.log(ND / (G * band_nc(T_mu)))
assert abs(mu_comp - mu_comp_law) < 1e-3 * kT_mu
assert abs(mu_pure - mu_pure_law) < 1e-3 * kT_mu

# Test: half slope occurs at n1 = Na, and its flatness is set by sqrt(Na/Nd).
half_points = []
for Na in CASES[1:]:
    T_half = brentq(lambda T: np.log(mass_action_n1(T) / Na), 10, 290)
    ea = numerical_activation(T_half, Na)
    assert abs(ea / (0.5 * (ED + 1.5 * KB * T_half)) - 1) < 5e-3
    n_half = solve_neutrality(T_half, Na)[0]
    assert abs(n_half / (np.sqrt(Na * ND) - Na) - 1) < 5e-3
    h = 0.02
    f = [np.log(closed_density(Na * np.exp(j * h), Na)) for j in (-1, 0, 1)]
    s_num = (f[2] - f[0]) / (2 * h)
    flatness = (f[2] - 2 * f[1] + f[0]) / h**2 / s_num
    assert abs(flatness / (-0.5 * np.sqrt(Na / ND)) - 1) < 0.01

    def s_of_T(T):
        return slope_factor(closed_density(mass_action_n1(T), Na), Na)

    T_low = brentq(lambda T: s_of_T(T) - 0.55, 8, 250)
    T_high = brentq(lambda T: s_of_T(T) - 0.45, 8, 250)
    half_points.append((Na, T_half, n_half, flatness, T_low, T_high))

# Test: lower crossover, where free electrons equal acceptors.
Na = 1e12
T_cross = brentq(lambda T: np.log(solve_neutrality(T, Na)[0] / Na), 12, 50)
assert abs(mass_action_n1(T_cross) * (ND - 2 * Na) / (2 * Na**2) - 1) < 3e-3
s_cross = numerical_activation(T_cross, Na) / (ED + 1.5 * KB * T_cross)
assert abs(s_cross - 1 / (1.5 + Na / (ND - 2 * Na))) < 2e-3

# Arrhenius fits of the full solution, evenly spaced in 1/T.
beta_fit = np.linspace(1 / (KB * 40.0), 1 / (KB * 25.0), 16)
T_fit = 1 / (KB * beta_fit)
fits = []
for Na in CASES:
    logn = np.log([solve_neutrality(T, Na)[0] for T in T_fit])
    fits.append([-1e3 * np.polyfit(beta_fit, logn - p * np.log(T_fit), 1)[0]
                 for p in (0.0, 0.75, 1.5)])
assert abs(fits[0][1] / (500 * ED) - 1) < 0.02
assert abs(fits[2][2] / (1000 * ED) - 1) < 0.02

# Rough sizes of neglected effects. The field lowering is that of an isolated
# Coulomb centre; here the barrier top lies far beyond the nearest donors.
# At 300 K the n=2 shell is bound by less than kT, so its effect on n depends
# on how such weakly bound states are counted.
a_nm = EPS / MASS * const.physical_constants["Bohr radius"][0] * 1e9
ryd = const.physical_constants["Rydberg constant times hc in eV"][0]
coul = const.e / (4 * np.pi * const.epsilon_0 * EPS) * 1e9   # eV nm
spacing = (ND * 1e-21)**(-1 / 3)                             # nm
e_coul = coul / spacing
mott = (0.25 / a_nm)**3 * 1e21
r_perc = (2.7 * 3 / (4 * np.pi))**(1 / 3) * spacing
hop_exponent = 2 * r_perc / a_nm
T_hop = (ED - e_coul) / (KB * hop_exponent)
field = 10.0                                                # V/cm
pf_lowering = 2 * np.sqrt(coul * field * 1e-7)
barrier = 1.0                                               # V
depletion = 1e9 * np.sqrt(2 * EPS * const.epsilon_0 * barrier
                          / (const.e * (ND - 1e15) * 1e6))
n40 = closed_density(mass_action_n1(40.0), 1e15)
n40_shift = closed_density(mass_action_n1(40.0, ED - e_coul), 1e15)


def excited_weight(T):
    return 4 * np.exp(-0.75 * ED / (KB * T))


n300 = closed_density(mass_action_n1(300.0), 1e15)
n300x = closed_density(mass_action_n1(300.0) / (1 + excited_weight(300.0)),
                       1e15)

print(f"mass {MASS} m_e, permittivity {EPS}, g = {G:.0f}")
print(f"Ed = {1e3*ED:.1f} meV, Nd = {ND:.1e} cm^-3")
for acc, mean, law in count_results:
    print(f"count: {donors} donors, {acc} acceptors, n1 = {n1_count:.0f}: "
          f"mean n {mean:.3f}, law {law:.3f}")
print(f"worst relative error, 15-60 K: n {worst_n:.1e}, Ea {worst_slope:.1e}")
print("T (K), kT (meV), Nc (cm^-3), n1 (cm^-3):")
for T in (20.0, 30.0, 40.0, 50.0):
    print(f"  {T:.0f}  {1e3*KB*T:.3f}  {band_nc(T):.3e}  "
          f"{mass_action_n1(T):.3e}")
print("Na (cm^-3), T (K), n (cm^-3), s, Ea (meV), full solution:")
for Na in CASES:
    for T in (20.0, 30.0, 40.0, 50.0):
        n = solve_neutrality(T, Na)[0]
        ea = numerical_activation(T, Na)
        print(f"  {Na:.0e}  {T:.0f}  {n:.3e}  "
              f"{ea/(ED+1.5*KB*T):.3f}  {1e3*ea:.2f}")
print("fit 25-40 K, slope (meV) of ln n, ln(n/T^0.75), ln(n/T^1.5):")
for Na, row in zip(CASES, fits):
    print(f"  Na {Na:.0e} cm^-3: " + "  ".join(f"{v:.2f}" for v in row))
print(f"mu at {T_mu:.0f} K, Na 1e15 cm^-3: {1e3*mu_comp:.2f} meV")
print(f"mu at {T_mu:.0f} K, Na 0: {1e3*mu_pure:.2f} meV")
for Na, Th, nh, flat, Tl, Tu in half_points:
    print(f"Na {Na:.0e} cm^-3: s=1/2 at {Th:.2f} K, n {nh:.3e} cm^-3")
    print(f"  ds/dln n {flat:.4f}; s 0.55 to 0.45 from {Tl:.1f} to {Tu:.1f} K")
print(f"n = Na = 1e12 cm^-3 at {T_cross:.2f} K, s = {s_cross:.3f}")
print(f"donor radius {a_nm:.2f} nm, hydrogenic depth "
      f"{1e3*ryd*MASS/EPS**2:.1f} meV")
print(f"donor spacing {spacing:.1f} nm, Coulomb energy {1e3*e_coul:.2f} meV")
print(f"n at 40 K, Na 1e15, if Ed falls by that: x {n40_shift/n40:.2f}")
print(f"rough Mott density {mott:.1e} cm^-3")
print(f"hopping exponent {hop_exponent:.1f}, rough crossover {T_hop:.1f} K")
print(f"n/Nc at 50 K, Na 0: {solve_neutrality(50.0, 0.0)[0]/band_nc(50.0):.1e}")
print(f"second-shell/ground weight: 40 K {excited_weight(40.0):.1e}, "
      f"300 K {excited_weight(300.0):.2f}")
print(f"isolated-centre field lowering at {field:.0f} V/cm: {1e3*pf_lowering:.2f} meV")
print(f"depletion width at {barrier:.0f} V, Na 1e15 cm^-3: {depletion:.0f} nm")
print(f"mobility ~ T^1.5 adds at 32 K: {1.5e3*KB*32:.2f} meV")
print(f"10% larger mass: n (Na 1e15) up by {100*(1.1**1.5-1):.1f} %")
print(f"n/(Nd-Na) at 300 K, Na 1e15: {n300/(ND-1e15):.3f}; "
      f"with n=2 shell counted as bound {n300x/(ND-1e15):.3f}")
print("PASS")
```

Running it gives:

```
mass 0.28 m_e, permittivity 10.0, g = 2
Ed = 40.0 meV, Nd = 1.0e+16 cm^-3
count: 200000 donors, 0 acceptors, n1 = 5: mean n 997.249, law 997.503
count: 200000 donors, 20000 acceptors, n1 = 5: mean n 44.886, law 44.888
worst relative error, 15-60 K: n 4.2e-04, Ea 2.6e-04
T (K), kT (meV), Nc (cm^-3), n1 (cm^-3):
  20  1.723  6.400e+16  2.664e+06
  30  2.585  1.176e+17  1.121e+10
  40  3.447  1.810e+17  8.259e+11
  50  4.309  2.530e+17  1.176e+13
Na (cm^-3), T (K), n (cm^-3), s, Ea (meV), full solution:
  0e+00  20  1.632e+11  0.500  21.29
  0e+00  30  1.058e+13  0.500  21.93
  0e+00  40  9.046e+13  0.498  22.48
  0e+00  50  3.370e+14  0.491  22.83
  1e+12  20  2.597e+10  0.975  41.53
  1e+12  30  1.009e+13  0.523  22.96
  1e+12  40  8.996e+13  0.500  22.61
  1e+12  50  3.364e+14  0.492  22.86
  1e+15  20  2.398e+07  1.000  42.59
  1e+15  30  1.009e+11  1.000  43.87
  1e+15  40  7.372e+12  0.992  44.81
  1e+15  50  9.553e+13  0.911  42.31
fit 25-40 K, slope (meV) of ln n, ln(n/T^0.75), ln(n/T^1.5):
  Na 0e+00 cm^-3: 21.99  19.98  17.96
  Na 1e+12 cm^-3: 23.21  21.20  19.18
  Na 1e+15 cm^-3: 44.00  41.98  39.97
mu at 15 K, Na 1e15 cm^-3: -38.06 meV
mu at 15 K, Na 0: -21.37 meV
Na 1e+12 cm^-3: s=1/2 at 40.59 K, n 9.899e+13 cm^-3
  ds/dln n -0.0050; s 0.55 to 0.45 from 27.5 to 73.5 K
Na 1e+15 cm^-3: s=1/2 at 82.91 K, n 2.161e+15 cm^-3
  ds/dln n -0.1581; s 0.55 to 0.45 from 76.1 to 90.8 K
n = Na = 1e12 cm^-3 at 24.21 K, s = 0.667
donor radius 1.89 nm, hydrogenic depth 38.1 meV
donor spacing 46.4 nm, Coulomb energy 3.10 meV
n at 40 K, Na 1e15, if Ed falls by that: x 2.43
rough Mott density 2.3e+18 cm^-3
hopping exponent 42.4, rough crossover 10.1 K
n/Nc at 50 K, Na 0: 1.3e-03
second-shell/ground weight: 40 K 6.6e-04, 300 K 1.25
isolated-centre field lowering at 10 V/cm: 0.76 meV
depletion width at 1 V, Na 1e15 cm^-3: 350 nm
mobility ~ T^1.5 adds at 32 K: 4.14 meV
10% larger mass: n (Na 1e15) up by 15.4 %
n/(Nd-Na) at 300 K, Na 1e15: 0.976; with n=2 shell counted as bound 0.948
PASS
```
